**Diamagnetic inequality for two-electron singlets**

The program examines the statement that the lowest orbital energy E of a two-electron singlet in a magnetic field B, without spin terms, is never below its field-free value. In a weak field E = E0 + cB², with c > 0 and susceptibility χ = −2c. For a trial function it asserts the local kinetic-energy inequality and the positive-integral form of the energy excess. For two repelling electrons in a harmonic well it asserts that the singlet shift lies between 0 and cB² at 34 fields up to 10 a.u., and that c from the mean square radius agrees with the coefficient of B² in the computed energies. On a small lattice it asserts the inequality for 60 random potentials and sets of link phases, the positivity of the ground state, and the gauge independence of the minimized c. The output gives c = 0.32385 a.u. for the well and an orbital singlet–triplet crossing at B = 1.611 a.u., without triplet Zeeman energy. Two further models mark the limits: in an annular well the energy rises and then falls while staying above E(0), and a closed-shell singlet of four non-interacting electrons is paramagnetic.

## Numerical verification

```python
"""
Diamagnetic inequality: for H(A) = sum_j (1/2)(-i grad_j + A(r_j))^2 + V,
the lowest spatially symmetric (singlet) two-electron energy obeys
    E(A) >= E(0),
and in a weak field E = E0 + c B^2 with
    c = min over S of (1/2) < sum_j |a_j + grad_j S|^2 > > 0,   A = B a.
Atomic units, charge -1.  B: field, E: energy, c: coefficient of B^2,
chi = -2c: zero-field susceptibility, m: relative angular momentum.
Triplet energies are orbital energies, without spin Zeeman energy.
"""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.constants import physical_constants


def curvature(energy, step):
    """Coefficient of B^2 of an even function, B^4 error removed."""
    e0 = energy(0.0)
    return (16 * (energy(step) - e0) - (energy(2 * step) - e0)) / (12 * step**2)


# ---- 1. Local inequality and ground-state representation, by quadrature ----
# Relative motion of two electrons in a 2D well with omega = 1:
# H_rel = (p + A/2)^2 + r^2/4 + 1/r, field-free ground function below.
def phi0(x, y):
    r = np.hypot(x, y)
    return (1 + r) * np.exp(-r**2 / 4)


def factor(x, y):
    return 1 + 0.2 * x**2 + 0.4j * x * y


def trial(x, y):
    return phi0(x, y) * factor(x, y)


def gradient(func, x, y, h=1e-5):
    return np.array([(func(x + h, y) - func(x - h, y)) / (2 * h),
                     (func(x, y + h) - func(x, y - h)) / (2 * h)])


nodes, weights = leg.leggauss(120)
radius = 7 * (nodes + 1)
angle = 2 * np.pi * np.arange(32) / 32
X = radius[:, None] * np.cos(angle)
Y = radius[:, None] * np.sin(angle)
area = (7 * weights * radius)[:, None] * np.full(32, 2 * np.pi / 32)
B_trial = 1.5
half_A = B_trial / 4 * np.array([-Y, X])
psi = trial(X, Y)
D_psi = gradient(trial, X, Y) + 1j * half_A * psi
grad_mod = gradient(lambda x, y: abs(trial(x, y)), X, Y)
grad_phase = gradient(lambda x, y: np.angle(factor(x, y)), X, Y)
kin_field = np.sum(abs(D_psi)**2, axis=0)
kin_modulus = np.sum(grad_mod**2, axis=0)
kin_phase = abs(psi)**2 * np.sum((grad_phase + half_A)**2, axis=0)
assert np.max(abs(kin_field - kin_modulus - kin_phase)) < 5e-5
assert np.min(kin_field - kin_modulus) > -5e-5   # finite-difference error
norm = np.sum(area * abs(psi)**2)
pot = X**2 / 4 + Y**2 / 4 + 1 / np.hypot(X, Y)
E_trial_field = np.sum(area * (kin_field + pot * abs(psi)**2)) / norm
E_trial_modulus = np.sum(area * (kin_modulus + pot * abs(psi)**2)) / norm
D_factor = gradient(factor, X, Y) + 1j * half_A * factor(X, Y)
excess = np.sum(area * phi0(X, Y)**2 * np.sum(abs(D_factor)**2, axis=0)) / norm
assert abs(E_trial_field - 2 - excess) < 1e-6
assert E_trial_field > E_trial_modulus > 2
print("1. Trial function in the relative motion, 2D well, omega = 1")
print(f"field B = {B_trial} a.u.")
print(f"energy of psi in the field      = {E_trial_field:.6f} hartree")
print(f"energy of |psi| without field   = {E_trial_modulus:.6f} hartree")
print(f"excess over 2 from factor f     = {excess:.6f} hartree")


# ---- 2. Interacting electrons in the 2D well: energies against field ----
def relative_energy(m, B):
    """Lowest level of H_rel at angular momentum m, Ritz method."""
    W = np.sqrt(1 + B**2 / 4)
    s = 1 / np.sqrt(W)
    M = abs(m)
    x, w = leg.leggauss(160)
    r, w = 6 * s * (x + 1), 6 * s * w
    z = r / (3 * s) - 1
    size = 14
    poly = leg.legvander(z, size - 1)
    dpoly = np.array([leg.legval(z, leg.legder(row))
                      for row in np.eye(size)]).T / (3 * s)
    env = (r**M * np.exp(-W * r**2 / 4))[:, None]
    g = poly * env
    dg = dpoly * env + g * (M / r - W * r / 2)[:, None]
    root = np.sqrt(w * r)[:, None]
    q, upper = np.linalg.qr(g * root)
    dq = np.linalg.solve(upper.T, (dg * root).T).T
    v = M**2 / r**2 + W**2 * r**2 / 4 + 1 / r
    H = dq.T @ dq + q.T @ (v[:, None] * q)
    return np.linalg.eigvalsh(H)[0] + m * B / 2


def dot_energy(B, m_values):
    centre_of_mass = np.sqrt(1 + B**2 / 4)
    return centre_of_mass + min(relative_energy(m, B) for m in m_values)


def singlet(B):
    return dot_energy(B, (0, -2, -4, -6))


def triplet(B):
    return dot_energy(B, (-1, -3, -5))


density = area * phi0(X, Y)**2
r2_relative = np.sum(density * (X**2 + Y**2)) / np.sum(density)
r2_total = 1 + r2_relative / 2      # centre of mass contributes exactly 1
c_formula = r2_total / 8
c_direct = curvature(singlet, 0.1)
assert abs(singlet(0.0) - 3) < 1e-8
assert abs(c_formula - c_direct) < 1e-5
for B in np.linspace(0.1, 10, 34):
    shift = singlet(B) - singlet(0.0)
    assert 0 < shift < c_formula * B**2
assert triplet(0.5) < triplet(0.0) and triplet(0.0) > singlet(0.0)
B_cross = brentq(lambda b: triplet(b) - singlet(b), 0.2, 3.0)
print("2. Two interacting electrons in the 2D well, omega = 1")
print("B (a.u.)  singlet (hartree)  triplet (hartree)  upper bound (hartree)")
for B in (0.0, 0.5, 1.0, 2.0, 3.0):
    print(f"{B:5.1f} {singlet(B):16.6f} {triplet(B):18.6f}"
          f" {3 + c_formula * B**2:18.6f}")
print(f"<r^2> of relative motion        = {r2_relative:.6f} bohr^2")
print(f"<r1^2 + r2^2>                   = {r2_total:.6f} bohr^2")
print(f"c from <r1^2 + r2^2>/8          = {c_formula:.6f} a.u.")
print(f"c from energies in the field    = {c_direct:.6f} a.u.")
chi_unit = physical_constants["atomic unit of magnetizability"][0]
print(f"susceptibility chi = -2c        = {-2 * c_formula:.6f} a.u.")
print(f"same, converted                 = {-2 * c_formula * chi_unit:.4e} J/T^2")
print(f"orbital singlet-triplet crossing B = {B_cross:.5f} a.u.")

# ---- 3. Two repelling particles on a square lattice, random site energies ----
rng = np.random.default_rng(7)
side = 4
sites = [(i, j) for i in range(side) for j in range(side)]
n = len(sites)
edges = [(a, b) for a in range(n) for b in range(a + 1, n)
         if abs(sites[a][0] - sites[b][0]) + abs(sites[a][1] - sites[b][1]) == 1]
repulsion = np.array([[1 / np.sqrt(1 + (p[0] - q[0])**2 + (p[1] - q[1])**2)
                       for q in sites] for p in sites])
identity = np.eye(n)
sym_columns, anti_columns = [], []
for a in range(n):
    for b in range(a, n):
        pair = np.zeros((n, n))
        pair[a, b] = pair[b, a] = 1
        sym_columns.append(pair.ravel() / np.linalg.norm(pair))
        if a != b:
            pair[b, a] = -1
            anti_columns.append(pair.ravel() / np.sqrt(2))
sym_basis, anti_basis = np.array(sym_columns).T, np.array(anti_columns).T


def lattice_hamiltonian(site_energy, phases):
    h = np.diag(2 + site_energy).astype(complex)
    for (a, b), theta in zip(edges, phases):
        h[a, b] = -0.5 * np.exp(1j * theta)
        h[b, a] = np.conj(h[a, b])
    return np.kron(h, identity) + np.kron(identity, h) + np.diag(repulsion.ravel())


def lowest(H, basis):
    return np.linalg.eigvalsh(basis.T @ H @ basis)[0]


no_phase = np.zeros(len(edges))
random_shifts = []
for _ in range(60):
    disorder = rng.uniform(0, 2, n)
    link_phases = rng.uniform(-np.pi, np.pi, len(edges))
    random_shifts.append(
        lowest(lattice_hamiltonian(disorder, link_phases), sym_basis)
        - lowest(lattice_hamiltonian(disorder, no_phase), sym_basis))
assert min(random_shifts) > 0

disorder = rng.uniform(0, 2, n)
H_zero = lattice_hamiltonian(disorder, no_phase)
levels, vectors = np.linalg.eigh(H_zero.real)
ground = vectors[:, 0] * np.sign(vectors[:, 0].sum())
E_sym, E_anti = lowest(H_zero, sym_basis), lowest(H_zero, anti_basis)
assert ground.min() > 0
assert abs(levels[0] - E_sym) < 1e-10 and E_anti > E_sym


def unit_field_phases(origin):
    """Link phases for B = 1, symmetric gauge about the given origin."""
    result = []
    for a, b in edges:
        mid = (np.array(sites[a]) + np.array(sites[b])) / 2 - origin
        step = np.array(sites[b]) - np.array(sites[a])
        result.append(0.5 * (-mid[1] * step[0] + mid[0] * step[1]))
    return np.array(result)


def lattice_minimum(phases):
    """Quadratic form at S = 0 and its minimum over all functions S."""
    rows, target = [], []
    for (a, b), theta in zip(edges, phases):
        for other in range(n):
            for start, end in ((a * n + other, b * n + other),
                               (other * n + a, other * n + b)):
                root_weight = np.sqrt(0.5 * ground[start] * ground[end])
                row = np.zeros(n * n)
                row[end], row[start] = root_weight, -root_weight
                rows.append(row)
                target.append(-root_weight * theta)
    rows, target = np.array(rows), np.array(target)
    S = np.linalg.lstsq(rows, target, rcond=None)[0]
    return np.sum(target**2), np.sum((rows @ S - target)**2)


centre_phases = unit_field_phases(np.array([1.5, 1.5]))
corner_phases = unit_field_phases(np.array([0.0, 0.0]))
bare_centre, min_centre = lattice_minimum(centre_phases)
bare_corner, min_corner = lattice_minimum(corner_phases)
c_lattice = curvature(lambda B: lowest(
    lattice_hamiltonian(disorder, B * centre_phases), sym_basis), 0.02)
assert abs(min_centre - c_lattice) < 1e-5 * c_lattice + 1e-7
assert abs(min_centre - min_corner) < 1e-8
assert bare_corner > bare_centre > min_centre > 0
print("3. Two repelling particles on a 4 x 4 lattice, spacing 1 bohr")
print(f"random potentials and phases tried = {len(random_shifts)}")
print(f"smallest singlet energy shift   = {min(random_shifts):.6f} hartree")
print(f"smallest ground-state amplitude = {ground.min():.3e}")
print(f"field-free singlet, triplet     = {E_sym:.6f}, {E_anti:.6f} hartree")
print(f"c with S = 0, origin at centre  = {bare_centre:.6f} a.u.")
print(f"c with S = 0, origin at corner  = {bare_corner:.6f} a.u.")
print(f"c minimised, centre and corner  = {min_centre:.6f}, {min_corner:.6f} a.u.")
print(f"c from energies in the field    = {c_lattice:.6f} a.u.")

# ---- 4. Energy above E(0) but not monotonic: narrow annular well ----
ring_radius, ring_omega = 2.0, 20.0
r_grid = np.linspace(0.6, 3.4, 801)
spacing = r_grid[1] - r_grid[0]


def annulus_energy(B):
    """Two non-interacting electrons, both in the lowest orbital."""
    lowest_levels = []
    for m in range(-3, 2):
        v = (((m + B * r_grid**2 / 2)**2 - 0.25) / (2 * r_grid**2)
             + 0.5 * ring_omega**2 * (r_grid - ring_radius)**2)
        lowest_levels.append(eigh_tridiagonal(
            v + 1 / spacing**2, np.full(len(v) - 1, -0.5 / spacing**2),
            eigvals_only=True, select="i", select_range=(0, 0))[0])
    return 2 * min(lowest_levels)


shift_half = annulus_energy(0.25) - annulus_energy(0.0)
shift_full = annulus_energy(0.50) - annulus_energy(0.0)
assert shift_half > shift_full > 0
print("4. Two non-interacting electrons in an annular well")
print(f"radius = {ring_radius} bohr, radial frequency = {ring_omega} a.u.")
print(f"E(B) - E(0) at B = 0.25 a.u.    = {shift_half:.6f} hartree")
print(f"E(B) - E(0) at B = 0.50 a.u.    = {shift_full:.6f} hartree")

# ---- 5. Four electrons: a paramagnetic closed-shell singlet ----
w1, w2, size = 1.0, 1.25, 16
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
unit = np.eye(size)
number = np.diag(np.arange(size) + 0.5)


def coordinate(w):
    return (lower + lower.T) / np.sqrt(2 * w)


def momentum(w):
    return 1j * np.sqrt(w / 2) * (lower.T - lower)


x1, p1, x2, p2 = coordinate(w1), momentum(w1), coordinate(w2), momentum(w2)
H_well = w1 * np.kron(number, unit) + w2 * np.kron(unit, number)
L_z = np.kron(x1, p2) - np.kron(p1, x2)
rho2 = np.kron(x1 @ x1, unit) + np.kron(unit, x2 @ x2)


def well_energy(B, pairs):
    orbitals = np.linalg.eigvalsh(H_well + B / 2 * L_z + B**2 / 8 * rho2)
    return 2 * np.sum(orbitals[:pairs])


B_well = 0.2
c_two = curvature(lambda B: well_energy(B, 1), 0.02)
c_four = curvature(lambda B: well_energy(B, 2), 0.02)
c_four_formula = (w2 - 2 * w1) / (w2**2 - w1**2)
E_two_formula = np.sqrt((w1 + w2)**2 + B_well**2)
assert abs(well_energy(B_well, 1) - E_two_formula) < 1e-8
assert abs(c_two - 1 / (2 * (w1 + w2))) < 1e-5
assert abs(c_four - c_four_formula) < 1e-3 * abs(c_four_formula)
assert well_energy(B_well, 2) < well_energy(0.0, 2)
print("5. Non-interacting electrons in an anisotropic 2D well")
print(f"frequencies = {w1}, {w2} a.u.; field B = {B_well} a.u.")
for pairs, name in ((1, "two electrons "), (2, "four electrons")):
    print(f"{name}: E(0), E(B) = {well_energy(0.0, pairs):.6f}, "
          f"{well_energy(B_well, pairs):.6f} hartree")
print(f"c for two, four electrons       = {c_two:.5f}, {c_four:.5f} a.u.")
print(f"c for four electrons, formula   = {c_four_formula:.5f} a.u.")

print("OK")
```

It prints:

```
1. Trial function in the relative motion, 2D well, omega = 1
field B = 1.5 a.u.
energy of psi in the field      = 3.264032 hartree
energy of |psi| without field   = 2.189959 hartree
excess over 2 from factor f     = 1.264032 hartree
2. Two interacting electrons in the 2D well, omega = 1
B (a.u.)  singlet (hartree)  triplet (hartree)  upper bound (hartree)
  0.0         3.000000           3.596499           3.000000
  0.5         3.079610           3.448362           3.080962
  1.0         3.304028           3.486421           3.323850
  2.0         4.053688           3.957317           4.295400
  3.0         4.831337           4.718934           5.914650
<r^2> of relative motion        = 3.181599 bohr^2
<r1^2 + r2^2>                   = 2.590800 bohr^2
c from <r1^2 + r2^2>/8          = 0.323850 a.u.
c from energies in the field    = 0.323849 a.u.
susceptibility chi = -2c        = -0.647700 a.u.
same, converted                 = -5.1110e-29 J/T^2
orbital singlet-triplet crossing B = 1.61103 a.u.
3. Two repelling particles on a 4 x 4 lattice, spacing 1 bohr
random potentials and phases tried = 60
smallest singlet energy shift   = 0.132873 hartree
smallest ground-state amplitude = 1.150e-03
field-free singlet, triplet     = 3.137709, 3.316658 hartree
c with S = 0, origin at centre  = 0.338703 a.u.
c with S = 0, origin at corner  = 0.771992 a.u.
c minimised, centre and corner  = 0.209929, 0.209929 a.u.
c from energies in the field    = 0.209929 a.u.
4. Two non-interacting electrons in an annular well
radius = 2.0 bohr, radial frequency = 20.0 a.u.
E(B) - E(0) at B = 0.25 a.u.    = 0.062883 hartree
E(B) - E(0) at B = 0.50 a.u.    = 0.006403 hartree
5. Non-interacting electrons in an anisotropic 2D well
frequencies = 1.0, 1.25 a.u.; field B = 0.2 a.u.
two electrons : E(0), E(B) = 2.250000, 2.258871 hartree
four electrons: E(0), E(B) = 6.500000, 6.456458 hartree
c for two, four electrons       = 0.22222, -1.33329 a.u.
c for four electrons, formula   = -1.33333 a.u.
OK
```
